# What a planar retarding analyser measures when ions arrive obliquely: test program

```python
# RESULT UNDER TEST: a planar retarding analyser selects the normal energy
#   W = E cos^2(theta), not the total energy E, of an ion at angle theta to the
#   grid normal. A spread of angles at fixed E gives a false low-energy tail.
# SYMBOLS: u = sin^2(theta), c = cos^2(theta), s = angular parameter of the
#   radiance exp(-u/s^2), u_max = u at the acceptance angle, V = grid voltage.
# In trajectory tests mass = charge = 1, so v^2/2 is an energy in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, trapezoid
from scipy.optimize import brentq

E0 = 100.0                      # total ion energy, eV
s = np.sin(np.radians(10.0))
theta_max = np.radians(30.0)
u_max = np.sin(theta_max)**2


# ---------- thresholds from trajectories ----------
def threshold(geometry, angle, offset=0.0):
    """Largest grid voltage passed, by bisection on integrated trajectories.
    The retarding grid is at distance 1 (plane z=1 or sphere r=1)."""
    speed = np.sqrt(2*E0)
    n = np.array([np.sin(angle), np.cos(angle)])
    inner = 0.3                 # radius of the inner spherical grid
    if geometry == "plane":
        start = np.array([0.0, 0.0])
    else:                       # free flight from (offset, 0) to the inner grid
        p = np.array([offset, 0.0])
        pn = p @ n
        start = p + n*(-pn + np.sqrt(pn**2 + inner**2 - p @ p))

    def distance(y):
        return y[1] if geometry == "plane" else np.hypot(y[0], y[1])

    def passes(V):
        def rhs(t, y):
            if geometry == "plane":      # potential V*(0.3 z + 0.7 z^2)
                return [y[2], y[3], 0.0, -V*(0.3 + 1.4*y[1])]
            r = np.hypot(y[0], y[1])     # potential of concentric spheres
            k = -V/(1/inner - 1)/r**3
            return [y[2], y[3], k*y[0], k*y[1]]

        def turning(t, y):
            return y[3] if geometry == "plane" else y[0]*y[2] + y[1]*y[3]

        def far(t, y):
            return distance(y) - 1.2
        turning.terminal = True
        far.terminal = True
        sol = solve_ivp(rhs, (0, 20), np.concatenate([start, speed*n]),
                        events=[turning, far], rtol=1e-9, atol=1e-10)
        assert sol.status == 1
        return distance(sol.y[:, -1]) >= 1.0

    low, high = 1.0, 1.2*E0
    for _ in range(22):
        mid = 0.5*(low + high)
        if passes(mid):
            low = mid
        else:
            high = mid
    return 0.5*(low + high)


test_angles = [0.0, 10.0, 30.0]
plane_V = [threshold("plane", np.radians(a)) for a in test_angles]
for a, V in zip(test_angles, plane_V):
    assert abs(V - E0*np.cos(np.radians(a))**2) < 1e-3
sphere_V = threshold("sphere", np.radians(30.0))
assert abs(sphere_V - E0) < 1e-3
sphere_off_V = threshold("sphere", np.radians(30.0), offset=0.1)
impact = 0.1*np.cos(np.radians(30.0))
assert abs(sphere_off_V - E0*(1 - impact**2)) < 1e-3


# ---------- sheath trajectories: which energy is common to all ions? ----------
def fall(x0, ripple, transverse_energy=0.0):
    """Ion falls from the zero-potential surface to the wall z=0 at -E0 volts.
    The harmonic ripple term curves the sheath edge but not the wall."""
    k = np.pi/2                 # ripple period is 4 unrippled sheath widths
    B = ripple/np.sinh(k)

    def phi(z):
        return E0*(z - 1) + B*np.cos(k*x0)*np.sinh(k*z)
    z0 = brentq(phi, 0.5, 1.5)

    def rhs(t, y):
        return [y[2], y[3], B*k*np.sin(k*y[0])*np.sinh(k*y[1]),
                -E0 - B*k*np.cos(k*y[0])*np.cosh(k*y[1])]

    def wall(t, y):
        return y[1]
    wall.terminal = True
    sol = solve_ivp(rhs, (0, 5), [x0, z0, np.sqrt(2*transverse_energy), 0.0],
                    events=wall, rtol=1e-10, atol=1e-11)
    assert sol.status == 1
    vx, vz = sol.y[2:, -1]
    return 0.5*(vx**2 + vz**2), 0.5*vz**2, np.degrees(np.arctan2(abs(vx), -vz))


ripple = 10.0
curved = np.array([fall(x, ripple) for x in np.linspace(0, 2, 9)])
assert np.ptp(curved[:, 0]) < 1e-4 and abs(curved[0, 0] - E0) < 1e-4
assert np.ptp(curved[:, 1]) > 0.1
kT = 0.1                        # transverse ion temperature, eV
flat_cold, flat_warm = fall(0.0, 0.0), fall(0.0, 0.0, kT)
assert abs(flat_warm[1] - flat_cold[1]) < 1e-5
assert abs(flat_warm[0] - flat_cold[0] - kT) < 1e-5


# ---------- fixed total energy: collector curve from ion velocities ----------
mass = 39.948*const.atomic_mass - const.m_e
e = const.e


def angular_grid(n):
    th = (np.arange(n) + 0.5)*theta_max/n
    w = np.exp(-np.sin(th)**2/s**2)*np.cos(th)*np.sin(th)
    return th, w/w.sum()


th, w = angular_grid(200000)
speed = np.sqrt(2*E0*e/mass)
W = 0.5*mass*(speed*np.cos(th))**2/e


def collected(V):
    return w[W > V].sum()


for V in [78.0, 90.0, 95.0, 99.0]:
    formula = (1 - np.exp(-(E0 - V)/(E0*s**2)))/(1 - np.exp(-u_max/s**2))
    assert abs(collected(V) - formula) < 1e-4
x = u_max/s**2
mean_u = s**2 - u_max/np.expm1(x)
var_u = s**4 - u_max**2*np.exp(x)/np.expm1(x)**2
mean_W = (w*W).sum()
sd_W = np.sqrt((w*(W - mean_W)**2).sum())
assert abs(mean_W - E0*(1 - mean_u)) < 1e-4
assert abs(sd_W - E0*np.sqrt(var_u)) < 1e-4
fwhm = E0*s**2*np.log(2)
h = 0.02
g_half = (collected(E0 - fwhm - h) - collected(E0 - fwhm + h))/(2*h)
g_edge = (collected(E0 - 2*h) - collected(E0))/(2*h)
assert abs(g_half/g_edge - 0.5) < 0.01   # finite bin at the sharp edge
false_low = 1 - collected(95.0)

# ---------- tilted narrow beam ----------
delta = np.radians(1.0)
nodes, gw = np.polynomial.hermite.hermgauss(20)
gw2 = np.outer(gw, gw)/np.pi
g1, g2 = np.meshgrid(np.sqrt(2)*delta*nodes, np.sqrt(2)*delta*nodes,
                     indexing="ij")


def tilted(alpha):
    Wt = E0*(np.cos(g2)*np.cos(alpha + g1))**2
    m = (gw2*Wt).sum()
    return m, np.sqrt((gw2*(Wt - m)**2).sum())


alpha = np.radians(10.0)
tilt_mean, tilt_sd = tilted(alpha)
axis_mean, axis_sd = tilted(0.0)
assert abs(tilt_sd/(E0*np.sin(2*alpha)*delta) - 1) < 0.02  # first order
assert abs(axis_sd/(2*E0*delta**2) - 1) < 0.01             # leading order
assert abs(E0 - tilt_mean - E0*np.sin(alpha)**2) < 0.1     # order delta^2

# ---------- modulated total energy, independent of angle ----------
phase = (np.arange(400) + 0.5)*2*np.pi/400
tc, wc = angular_grid(2000)
mean_c = 1 - mean_u
mean_c2 = var_u + mean_c**2


def modulated(split):
    """Moments of W from the collector curve alone, and SD of total energy."""
    E = E0 + 0.5*split*np.sin(phase)
    Wm = np.outer(np.cos(tc)**2, E).ravel()
    wm = np.repeat(wc/phase.size, phase.size)
    order = np.argsort(Wm)
    cumulative = np.concatenate([[0.0], np.cumsum(wm[order])])
    V = np.linspace(0, E.max() + 1, 40001)
    current = 1 - cumulative[np.searchsorted(Wm[order], V, side="right")]
    m1 = trapezoid(current, V)
    m2 = 2*trapezoid(V*current, V)
    var_E = E.var()
    assert abs(m1 - E0*mean_c) < 0.01
    predicted = var_E*mean_c2 + E0**2*var_u
    assert abs((m2 - m1**2)/predicted - 1) < 0.005
    return np.sqrt(var_E), np.sqrt(m2 - m1**2)


narrow_E, narrow_W = modulated(10.0)
wide_E, wide_W = modulated(60.0)
critical_sd = np.sqrt(E0**2*var_u/(1 - mean_c2))
assert narrow_E < critical_sd < wide_E
assert narrow_W > narrow_E and wide_W < wide_E

# ---------- flat sheath with thermal transverse velocities ----------
vx = np.sqrt(2*kT)*nodes[:, None, None]
vy = np.sqrt(2*kT)*nodes[None, :, None]
vz = np.sqrt(2*(E0 + 5.0*np.sin(phase)))[None, None, :]
tw = gw2[:, :, None]/phase.size*np.ones_like(vz)
E_tot = 0.5*(vx**2 + vy**2 + vz**2)
E_perp = 0.5*(vx**2 + vy**2) + 0*vz
E_norm = 0.5*vz**2 + 0*vx + 0*vy


def cov(a, b):
    return (tw*a*b).sum() - (tw*a).sum()*(tw*b).sum()


assert abs(cov(E_tot, E_perp) - kT**2) < 1e-7
assert abs(cov(E_tot, E_tot) - cov(E_norm, E_norm) - kT**2) < 1e-7
thermal_sd = np.sqrt(cov(E_perp, E_perp))

# ---------- neglected effects for the example's analyser ----------
gap, pitch, wire = 1e-3, 25e-6, 3e-6        # m: gap, mesh period, wire radius
V_near = -40.0                              # V on both neighbours of retarder
field_jump = 2*(E0 - V_near)/gap
index = np.arange(-20000, 20001)
wire_sum = np.log(np.abs(0.5 - index)/np.abs(wire/pitch - index)).sum()
assert abs(wire_sum + np.log(np.sin(np.pi*wire/pitch))) < 1e-3
mesh_drop = field_jump*pitch/(2*np.pi)*wire_sum

pressure_mTorr, temperature, sigma = 2.0, 300.0, 4e-19   # rough cross section
gas = pressure_mTorr*1e-3*const.torr/(const.k*temperature)
free_path = 1/(gas*sigma)
collided = 1 - np.exp(-4*gap/free_path)

J = 0.1                                     # A/m^2 inside the analyser
v_gap = np.sqrt(2*e*(E0 - V_near)/mass)
# incoming plus reflected ions slowed to rest at the retarding grid
slope_integral = quad(lambda q: q/np.sqrt(1 - q), 0, 1)[0]
assert abs(slope_integral - 4/3) < 1e-6
space_V = 2*J*gap**2/(const.epsilon_0*v_gap)*slope_integral

W_edge = E0*np.cos(theta_max)**2
stack = [0.0, V_near, W_edge, V_near, -20.0]
transit = 0.0
for p0, p1 in zip(stack[:-1], stack[1:]):
    k0, k1 = W_edge - p0, W_edge - p1
    transit += quad(lambda q: 1/np.sqrt(2*(k0*(1 - q) + k1*q)), 0, 1)[0]
drift = gap*transit*np.sqrt(2*E0*u_max)
assert drift < 6*gap*np.tan(theta_max)

# ---------- output ----------
print(f"Total ion energy E0: {E0:.1f} eV; ion: Ar+, speed {speed/1e3:.2f} km/s")
for a, V in zip(test_angles, plane_V):
    print(f"Planar trajectory threshold at {a:.0f} deg: {V:.3f} V")
print(f"Spherical threshold, central source, 30 deg: {sphere_V:.3f} V")
print(f"Spherical threshold, source offset 0.1 R, 30 deg: {sphere_off_V:.3f} V")
print(f"Curved sheath: ripple amplitude {ripple:.0f} V, period 4 widths")
print(f"Curved sheath: spread of total energy {np.ptp(curved[:,0]):.1e} eV")
print(f"Curved sheath: largest angle {curved[:,2].max():.2f} deg")
print(f"Curved sheath: lowest normal energy {curved[:,1].min():.3f} eV")
print(f"Flat sheath, transverse energy {kT:.1f} eV: total {flat_warm[0]:.3f} eV")
print(f"Flat sheath, same ion: normal energy {flat_warm[1]:.3f} eV")
print(f"Flat sheath: SD of thermal transverse energy {thermal_sd:.3f} eV")
print(f"Angular parameter s = sin(10 deg): {s:.5f}; s^2 = {s**2:.5f}")
print(f"Acceptance: {np.degrees(theta_max):.0f} deg; u_max = {u_max:.4f}")
print(f"Mean of sin^2(theta): {mean_u:.5f}; variance {var_u:.4e}")
print(f"Fixed E0: mean normal energy {mean_W:.3f} eV")
print(f"Fixed E0: mean shift {E0-mean_W:.3f} eV")
print(f"Fixed E0: SD of apparent spectrum {sd_W:.3f} eV")
print(f"Fixed E0: full width at half maximum {fwhm:.3f} eV")
print(f"Fixed E0: current falsely below 95 eV {100*false_low:.2f} %")
print(f"Beam tilt 10 deg, divergence 1 deg: mean {tilt_mean:.3f} eV")
print(f"Beam tilt 10 deg, divergence 1 deg: SD {tilt_sd:.3f} eV")
print(f"Beam tilt 0 deg, divergence 1 deg: SD {axis_sd:.4f} eV")
print(f"Splitting 10 eV: SD total {narrow_E:.3f} eV, normal {narrow_W:.3f} eV")
print(f"Splitting 60 eV: SD total {wide_E:.3f} eV, normal {wide_W:.3f} eV")
print(f"Total-energy SD at which overall widths agree: {critical_sd:.3f} eV")
print(f"Stack: gap {gap*1e3:.1f} mm, mesh period {pitch*1e6:.0f} um, "
      f"wire radius {wire*1e6:.0f} um")
print(f"Neighbour grids: {V_near:.0f} V; collector: {stack[-1]:.0f} V")
print(f"Mesh: barrier drop at opening centre {mesh_drop:.3f} V")
print(f"Gas: {pressure_mTorr:.1f} mTorr, {temperature:.0f} K, "
      f"rough cross section {sigma:.0e} m^2")
print(f"Gas: mean free path {free_path*1e3:.1f} mm")
print(f"Gas: ions colliding on {4*gap*1e3:.0f} mm normal path {100*collided:.1f} %")
print(f"Space charge: current density {J:.1f} A/m^2")
print(f"Space charge: voltage scale {space_V:.2f} V, "
      f"against {E0-V_near:.0f} V across the gap")
print(f"Sideways drift through stack at 30 deg: {drift*1e3:.2f} mm")
print("verified")
```

Output:

```
Total ion energy E0: 100.0 eV; ion: Ar+, speed 21.98 km/s
Planar trajectory threshold at 0 deg: 100.000 V
Planar trajectory threshold at 10 deg: 96.985 V
Planar trajectory threshold at 30 deg: 75.000 V
Spherical threshold, central source, 30 deg: 100.000 V
Spherical threshold, source offset 0.1 R, 30 deg: 99.250 V
Curved sheath: ripple amplitude 10 V, period 4 widths
Curved sheath: spread of total energy 1.1e-08 eV
Curved sheath: largest angle 5.47 deg
Curved sheath: lowest normal energy 99.091 eV
Flat sheath, transverse energy 0.1 eV: total 100.100 eV
Flat sheath, same ion: normal energy 100.000 eV
Flat sheath: SD of thermal transverse energy 0.100 eV
Angular parameter s = sin(10 deg): 0.17365; s^2 = 0.03015
Acceptance: 30 deg; u_max = 0.2500
Mean of sin^2(theta): 0.03009; variance 8.9356e-04
Fixed E0: mean normal energy 96.991 eV
Fixed E0: mean shift 3.009 eV
Fixed E0: SD of apparent spectrum 2.989 eV
Fixed E0: full width at half maximum 2.090 eV
Fixed E0: current falsely below 95 eV 19.03 %
Beam tilt 10 deg, divergence 1 deg: mean 96.926 eV
Beam tilt 10 deg, divergence 1 deg: SD 0.599 eV
Beam tilt 0 deg, divergence 1 deg: SD 0.0609 eV
Splitting 10 eV: SD total 3.536 eV, normal 4.550 eV
Splitting 60 eV: SD total 21.213 eV, normal 20.801 eV
Total-energy SD at which overall widths agree: 12.371 eV
Stack: gap 1.0 mm, mesh period 25 um, wire radius 3 um
Neighbour grids: -40 V; collector: -20 V
Mesh: barrier drop at opening centre 1.113 V
Gas: 2.0 mTorr, 300 K, rough cross section 4e-19 m^2
Gas: mean free path 38.8 mm
Gas: ions colliding on 4 mm normal path 9.8 %
Space charge: current density 0.1 A/m^2
Space charge: voltage scale 1.16 V, against 140 V across the gap
Sideways drift through stack at 30 deg: 2.87 mm
verified
```
